# Direct and Metropolis sampling of the hydrogen ground-state radius: a numerical check

```python
# Hydrogen 1s density pi(x)=exp(-2r)/pi, atomic units. Under test:
#  r ~ Gamma(shape 3, scale 1/2), r=-ln(u1 u2 u3)/2, <r>=3/2, var=3/4.
#  Box-move Metropolis (shift d uniform in [-delta,delta]^3, acceptance A):
#  n Var(mean r)/var = 1+2 sum (1-k/n) rho_k -> tau, the efficiency loss.
#  E(g,g)=<A (g(y)-g(x))^2>/2 ; rho_1=1-E(r,r)/var ; tau+1 >= 2cov(r,g)^2/(var E(g,g));
#  tau >= 12/(delta^2(1+19delta^2/60))-1 ; tau >= 8delta^3/(7pi)-1 ;
#  small delta: tau ~ (12/delta^2)(1+c delta), c=(3/4)E|d|^3/delta^3.
# Statistical tolerances are 5 standard errors, since errors come from 10-20 groups.
import numpy as np, sympy as sp
from scipy import stats, integrate, constants
rng = np.random.default_rng(20240607)

# ---- symbolic part
r, s, D = sp.symbols('r s D', positive=True)
a1, a2, a3 = sp.symbols('a1 a2 a3', real=True)
p = 4*sp.pi*r**2*(sp.exp(-r)/sp.sqrt(sp.pi))**2
mom = [sp.integrate(sp.expand(p*r**k), (r, 0, sp.oo)) for k in range(6)]
assert all(mom[k] == sp.factorial(k+2)/2**(k+1) for k in range(6))
e1 = 2*sp.exp(-2*r)
e2 = sp.integrate(sp.simplify(e1.subs(r, s)*e1.subs(r, r-s)), (s, 0, r))
e3 = sp.integrate(sp.simplify(e2.subs(r, s)*e1.subs(r, r-s)), (s, 0, r))
assert sp.simplify(e3-p) == 0
assert sp.simplify(sp.diff(1-sp.exp(-2*r)*(1+2*r+2*r**2), r)-p) == 0
h = r**2/(4*D)
assert sp.simplify(-D*sp.diff(p*sp.diff(h, r), r)/p-(r-mom[1])) == 0
d4 = sp.integrate(sp.expand((a1**2+a2**2+a3**2)**2), (a1, -1, 1), (a2, -1, 1), (a3, -1, 1))/8
assert d4 == sp.Rational(19, 15)
assert sp.simplify(sp.integrate(sp.expand((r-s)**2*s**2), (s, 0, r))-r**5/30) == 0
mean, var = float(mom[1]), float(mom[2]-mom[1]**2)
cov2 = float(mom[3]-mom[1]*mom[2])
print("moments <r^k>, k=1..5 (bohr^k):", [float(m) for m in mom[1:]])
print(f"var r = {var:.4f} bohr^2, sigma = {var**0.5:.4f} bohr, cov(r,r^2) = {cov2:.4f} bohr^3")
gx, gw = np.polynomial.legendre.leggauss(40); gx = (gx+1)/2; gw = gw/2
d2 = gx[:, None, None]**2+gx[None, :, None]**2+gx[None, None, :]**2
d3 = np.einsum('ijk,i,j,k', d2**1.5, gw, gw, gw); c = 0.75*d3
print(f"unit cube: E|d|^3 = {d3:.4f}, E|d|^4 = {float(d4):.4f}, c = {c:.4f} 1/bohr")

# ---- exact check of the chain identities on a 60-state radial lattice
x = 0.1*np.arange(1, 61); w = x**2*np.exp(-2*x); w /= w.sum()
gap = np.abs(np.arange(60)[:, None]-np.arange(60)[None, :])
P = np.where((gap >= 1) & (gap <= 5), 0.1*np.minimum(1, w[None, :]/w[:, None]), 0.0)
P += np.diag(1-P.sum(1))
assert np.allclose(np.linalg.matrix_power(P, 4096)[0], w, atol=1e-10)
f = x-w@x; v = w@f**2; u = f.copy(); tau_sum = 1.0
for k in range(5000):
    u = P@u; tau_sum += 2*(w*f)@u/v
hs = np.linalg.solve(np.eye(60)-P+np.outer(np.ones(60), w), f)
assert abs(tau_sum-(2*(w*f)@hs/v-1)) < 1e-8
for g in [x, x**2, np.exp(-x), hs]+[rng.normal(size=60) for _ in range(20)]:
    Eg = 0.5*np.sum(w[:, None]*P*(g[None, :]-g[:, None])**2)
    assert abs(Eg-(w*g)@(g-P@g)) < 1e-10*(1+Eg)
    assert 2*((w*f)@g)**2/(v*Eg) <= (tau_sum+1)*(1+1e-9)
print(f"lattice chain: tau = {tau_sum:.4f} steps (sum of rho_k = linear solve)")

# ---- samplers
def direct(N):
    rad = -0.5*np.log(np.prod(1-rng.random((3, N)), axis=0))
    ct = 2*rng.random(N)-1; ph = 2*np.pi*rng.random(N); st = np.sqrt(1-ct**2)
    return rad*np.array([st*np.cos(ph), st*np.sin(ph), ct]), rad

def metropolis(delta, W, n):
    pos, rad = direct(W); out = np.empty((n, W)); acc = np.zeros(W)
    for t in range(n):
        y = pos+delta*(2*rng.random((3, W))-1); ry = np.sqrt((y*y).sum(0))
        ok = rng.random(W) < np.exp(-2*(ry-rad))
        pos = np.where(ok, y, pos); rad = np.where(ok, ry, rad)
        acc += ok; out[t] = rad-mean
    return out, acc/n

basis = [lambda q: q, lambda q: q*q, lambda q: np.exp(-q), lambda q: q*np.exp(-q),
         lambda q: np.exp(-2*q), lambda q: q*np.exp(-2*q)]
b = np.array([integrate.quad(lambda q: 4*q*q*np.exp(-2*q)*(q-mean)*g(q), 0, 60)[0] for g in basis])
assert abs(b[0]-var) < 1e-9 and abs(b[1]-cov2) < 1e-8
sem = lambda z: np.std(z, ddof=1, axis=0)/np.sqrt(len(z))

def one_move(delta, nb, nbasis=6):
    Es, As, free = [], [], []
    for _ in range(10):
        pos, rad = direct(nb)
        y = pos+delta*(2*rng.random((3, nb))-1); ry = np.sqrt((y*y).sum(0))
        A = np.minimum(1, np.exp(-2*(ry-rad)))
        dg = np.array([g(ry)-g(rad) for g in basis[:nbasis]])
        Es.append(0.5*(dg*A)@dg.T/nb); As.append(A.mean()); free.append(0.5*np.mean(dg[1]**2))
    return np.array(Es), np.array(As), np.array(free)

cdf = lambda q: 1-np.exp(-2*q)*(1+2*q+2*q*q)
pos, rad = direct(200000)
assert stats.kstest(rad, cdf).pvalue > 1e-4
for i in range(3):
    assert abs(pos[i].mean()) < 5*sem(pos[i])
    assert abs((pos[i]**2).mean()-float(mom[2])/3) < 5*sem(pos[i]**2)
print(f"direct, N=200000: mean r = {rad.mean():.4f} +- {sem(rad):.4f} bohr")
print(f"hand draw u=0.5,0.2,0.1: r = {-0.5*np.log(0.5*0.2*0.1):.4f} bohr")
x0 = np.array([0.6, 0, 0.8]); r0 = np.linalg.norm(x0); r1 = np.linalg.norm(x0+[0.4, 0.5, -0.3])
print(f"hand move x=(0.6,0,0.8), d=(0.4,0.5,-0.3) bohr: r={r0:.4f}, r'={r1:.4f} bohr, A={np.exp(-2*(r1-r0)):.4f}")

# ---- scan of the step size
print("2000 walkers; delta in bohr; n, M, tau and bounds in steps")
print("delta n M accept rho1 tau +- | (1+rho1)/(1-rho1) Ritz +- small-bound large-bound")
res = {}; W = 2000
for delta in [0.25, 0.5, 1.0, 1.5, 2.0, 3.0, 4.0]:
    n = 4096 if delta < 0.4 else 2048
    f, acc = metropolis(delta, W, n)
    cg = []
    for j in range(20):
        F = np.fft.rfft(f[:, 100*j:100*(j+1)], 2*n, axis=0)
        cg.append(np.fft.irfft((F.real**2+F.imag**2).mean(1), 2*n)[:n]/(n-np.arange(n)))
    cg = np.array(cg); rho = cg.mean(0)/cg[:, 0].mean(); rg = cg/cg[:, :1]
    k = np.arange(1, n); run = 1+2*np.cumsum(rho[1:])
    M = int(k[np.argmax(k >= (6 if delta <= 1 else 12)*run)]); assert 10 < M < n//2
    tau = run[M-1]; terr = sem(1+2*rg[:, 1:M+1].sum(1))
    Es, As, free = one_move(delta, 80000); E = Es.mean(0)
    ritz_of = lambda m: 2*b@np.linalg.solve(m, b)/var-1
    ritz, rerr = ritz_of(E), sem([ritz_of(m) for m in Es])
    rho1 = 1-E[0, 0]/var; lag = (1+rho1)/(1-rho1)
    lo_s = 12/(delta**2*(1+19*delta**2/60))-1; lo_l = 8*delta**3/(7*np.pi)-1
    assert stats.kstest(f[-1]+mean, cdf).pvalue > 1e-4
    assert abs(f.mean()) < 5*np.sqrt(var*tau/(n*W))
    assert abs(acc.mean()-As.mean()) < 5*np.hypot(sem(acc), sem(As))
    assert abs(rho[1]-rho1) < 5*np.hypot(sem(rg[:, 1]), sem(Es[:, 0, 0])/var)
    assert abs(free.mean()-(2*delta**2+19*delta**4/30)) < 5*sem(free)
    assert As.mean() < 2.5*np.pi/delta**3 and E[0, 0] < 21*np.pi/(16*delta**3)
    assert tau > max(lo_s, lo_l, lag)-5*terr
    err = 5*np.hypot(terr, rerr)
    assert ritz-err < tau < 1.10*ritz+err   # 10 %: finite, purely radial basis
    res[delta] = (tau, terr, rho[:M+1], sem(rg[:, :M+1].sum(1)*2), acc.mean())
    print(f"{delta:4.2f} {n} {M:4d} {acc.mean():.4f} {rho[1]:.4f} {tau:6.1f} {terr:4.1f} |"
          f" {lag:6.1f} {ritz:6.1f} {rerr:3.1f} {lo_s:6.1f} {lo_l:5.1f}")
best = min(res, key=lambda q: res[q][0])
for end in (0.25, 4.0):
    assert res[end][0]-res[best][0] > 5*np.hypot(res[end][1], res[best][1])

# ---- asymptotes
pred = 12/0.25**2*(1+c*0.25)
assert abs(res[0.25][0]-pred) < 5*res[0.25][1]+0.25**2*pred   # O(delta^2) remainder
print(f"delta=0.25 bohr: 12/delta^2 = {12/0.25**2:.1f}, times (1+c delta) = {pred:.1f} steps")
ds = 0.05; Es, As, _ = one_move(ds, 200000, 2)
ratio = 2*cov2**2/(var*Es[:, 1, 1])*ds**2/12
assert abs(ratio.mean()-(1+c*ds)) < 5*sem(ratio)+ds**2
print(f"delta=0.05 bohr: r^2 bound x delta^2/12 = {ratio.mean():.4f} +- {sem(ratio):.4f}, 1+c delta = {1+c*ds:.4f}")
dl = 16.0; Es, As, _ = one_move(dl, 200000, 2)
Ea, Aa = Es[:, 0, 0]*dl**3, As*dl**3
assert abs(Ea.mean()-21*np.pi/16) < 5*sem(Ea)+0.04   # 1 %: weight of r > delta/2
assert abs(Aa.mean()-2.5*np.pi) < 5*sem(Aa)+0.08
print(f"delta=16 bohr: E(r,r) delta^3 = {Ea.mean():.2f} +- {sem(Ea):.2f}, limit {21*np.pi/16:.4f} bohr^5")
print(f"delta=16 bohr: accept delta^3 = {Aa.mean():.2f} +- {sem(Aa):.2f}, limit {2.5*np.pi:.4f} bohr^3")
print(f"coefficient of the large-step lower bound on tau, 8/(7 pi) = {8/(7*np.pi):.4f} 1/bohr^3")

# ---- loss from its definition: scatter of means of fresh independent runs
n, R = 512, 4000
zd = n*(direct(n*R)[1].reshape(n, R).mean(0)-mean)**2/var
assert abs(zd.mean()-1) < 5*sem(zd)
print(f"{R} runs of {n}: direct n Var/var = {zd.mean():.3f} +- {sem(zd):.3f}")
for delta in sorted({1.0, best}):
    z = n*metropolis(delta, R, n)[0].mean(0)**2/var
    rho = res[delta][2]; k = np.arange(1, len(rho)); T = 1+2*np.sum((1-k/n)*rho[1:])
    assert abs(z.mean()-T) < 5*np.hypot(sem(z), res[delta][3])
    print(f"{R} runs of {n}: delta={delta} bohr n Var/var = {z.mean():.2f} +- {sem(z):.2f}, T(n) = {T:.2f}")

# ---- error bars for one million samples
ang = constants.physical_constants['Bohr radius'][0]/constants.angstrom
N = 1e6; e0 = np.sqrt(var/N)
print(f"<r> = {mean:.4f} bohr = {mean*ang:.4f} angstrom")
print(f"N=1e6 direct: error {e0:.3e} bohr = {e0*ang:.3e} angstrom")
print(f"delta with the lowest measured tau on grid = {best} bohr, acceptance {res[best][4]:.3f}")
for delta in sorted({1.0, best}):
    t = res[delta][0]; e = e0*np.sqrt(t)
    print(f"N=1e6 delta={delta} bohr: sqrt(tau)={np.sqrt(t):.2f}, N/tau={N/t:.3e}, 4tau/3={4*t/3:.1f}")
    print(f"  error {e:.2e} bohr = {e*ang:.2e} angstrom")
print("PASS")
```

Output:

```
moments <r^k>, k=1..5 (bohr^k): [1.5, 3.0, 7.5, 22.5, 78.75]
var r = 0.7500 bohr^2, sigma = 0.8660 bohr, cov(r,r^2) = 3.0000 bohr^3
unit cube: E|d|^3 = 1.1014, E|d|^4 = 1.2667, c = 0.8260 1/bohr
lattice chain: tau = 43.0153 steps (sum of rho_k = linear solve)
direct, N=200000: mean r = 1.4991 +- 0.0019 bohr
hand draw u=0.5,0.2,0.1: r = 2.3026 bohr
hand move x=(0.6,0,0.8), d=(0.4,0.5,-0.3) bohr: r=1.0000, r'=1.2247 bohr, A=0.6380
2000 walkers; delta in bohr; n, M, tau and bounds in steps
delta n M accept rho1 tau +- | (1+rho1)/(1-rho1) Ritz +- small-bound large-bound
0.25 4096 1398 0.8811 0.9890  233.0  6.5 |  179.2  235.1 0.5  187.3  -1.0
0.50 2048  417 0.7686 0.9652   69.4  1.2 |   56.8   72.2 0.2   43.5  -1.0
1.00 2048  164 0.5738 0.9191   27.3  0.4 |   23.7   27.2 0.0    8.1  -0.6
1.50 2048  225 0.4215 0.8953   18.7  0.2 |   18.1   19.2 0.0    2.1   0.2
2.00 2048  228 0.3089 0.8928   18.9  0.3 |   17.7   19.0 0.0    0.3   1.9
3.00 2048  377 0.1673 0.9166   31.4  0.5 |   23.0   32.1 0.2   -0.7   8.8
4.00 2048  781 0.0941 0.9446   65.0  1.8 |   35.2   66.3 0.9   -0.9  22.3
delta=0.25 bohr: 12/delta^2 = 192.0, times (1+c delta) = 231.7 steps
delta=0.05 bohr: r^2 bound x delta^2/12 = 1.0412 +- 0.0015, 1+c delta = 1.0413
delta=16 bohr: E(r,r) delta^3 = 4.11 +- 0.10, limit 4.1233 bohr^5
delta=16 bohr: accept delta^3 = 7.86 +- 0.08, limit 7.8540 bohr^3
coefficient of the large-step lower bound on tau, 8/(7 pi) = 0.3638 1/bohr^3
4000 runs of 512: direct n Var/var = 0.980 +- 0.022
4000 runs of 512: delta=1.0 bohr n Var/var = 25.70 +- 0.74, T(n) = 26.52
4000 runs of 512: delta=1.5 bohr n Var/var = 20.05 +- 0.48, T(n) = 18.43
<r> = 1.5000 bohr = 0.7938 angstrom
N=1e6 direct: error 8.660e-04 bohr = 4.583e-04 angstrom
delta with the lowest measured tau on grid = 1.5 bohr, acceptance 0.421
N=1e6 delta=1.0 bohr: sqrt(tau)=5.23, N/tau=3.661e+04, 4tau/3=36.4
  error 4.53e-03 bohr = 2.40e-03 angstrom
N=1e6 delta=1.5 bohr: sqrt(tau)=4.33, N/tau=5.339e+04, 4tau/3=25.0
  error 3.75e-03 bohr = 1.98e-03 angstrom
PASS
```
